Why a defect's Kohn-Sham eigenvalue is not its charge-transition level

**Question**

I am modelling a deep donor with AlN-like host parameters, to estimate how many electrons survive compensation by acceptors. The donor binds one electron when neutral and none when positive. In a cubic supercell of side 3.0 nm, the occupied Kohn-Sham eigenvalue of the neutral defect lies 0.580 eV below the conduction-band edge. Subtracting the total energies of the relaxed neutral and positive cells puts the (+/0) level 0.571 eV below the edge.

That looks like agreement, so I was inclined to skip the charged calculation and read levels from the eigenvalue. But in a 1.5 nm cell the same two numbers are 0.588 and 0.527 eV, and the empty eigenvalue of the positive cell is only 0.296 eV below the edge. Which of these is the thermodynamic level, and was the agreement in the large cell meaningful?

**Answer**

None of them is. For the isolated defect in your model the level is 0.646 eV below the edge, and the agreement at 3.0 nm is accidental. To see why, start from what each quantity means.

**What the level is**

Measure energies from the conduction-band edge, so a donor level is negative. The formation energy of charge state q contains the defect's total energy E(q), reservoir terms for added or removed atoms, and qE_F for the electrons exchanged with the Fermi sea. The two charge states contain the same atoms, so the reservoir terms cancel. The (+/0) level is the Fermi energy at which their formation energies are equal:

E(+;R₊) + E_F = E(0;R₀)

ε(+/0) = E(0;R₀) − E(+;R₊)

R₀ and R₊ are the relaxed geometries of the two states. The level thus compares two occupations and two geometries, in the dilute limit. I neglect vibrational free energy for now.

An eigenvalue belongs to one occupation and one geometry. Connecting the two requires an explicit energy.

**The model**

One electron of effective mass m moves in a short-range well W around a smeared core charge g of total charge +1. Its normalized density is n, and its occupation f runs from 0 to 1. The net charge is ρ = g − fn. Write

(a|b) = e² ∫∫ a(r)b(r′)/|r−r′| d³r d³r′

where e² includes the vacuum Coulomb constant and equals 1.44 eV nm.

The host's electrons screen quickly, with dielectric constant ε∞. Its ions respond slowly and raise the static constant to ε₀. I describe the ionic geometry by the charge σ to which the ions are adapted. With κ = 1/ε∞ − 1/ε₀, the energy is

E(f;σ) = f⟨T+W⟩ + (ρ|ρ)/(2ε∞) − κ(ρ|σ) + ½κ(σ|σ) + E_x

E_x = −(3/4)(6/π)^(1/3) (e²/ε∞) ∫(fn)^(4/3) d³r

The last term is local exchange for a spin-polarized electron in the medium. There is no correlation term. The ions are classical and respond linearly.

To find the relaxed geometry, change σ by η. The first-order change in energy is κ(σ−ρ|η), which vanishes for every η if σ = ρ. The second-order change ½κ(η|η) is positive, so at fixed ρ this is a minimum. Setting σ = ρ gives the electrostatic energy

(1/(2ε∞) − κ/2)(ρ|ρ) = (ρ|ρ)/(2ε₀)

as static screening requires.

**What the eigenvalue is**

Hold σ fixed and minimize over the normalized orbital φ at each f. The condition is hφ = ε_KS φ. As f changes, φ changes too, but this contributes

f(⟨dφ/df|hφ⟩ + complex conjugate) = f ε_KS d⟨φ|φ⟩/df = 0

because the norm is fixed. Only the explicit dependence on f remains. Since ∂ρ/∂f = −n at fixed orbital,

dE/df = ⟨T+W⟩ − (n|ρ)/ε∞ + κ(n|σ) + ∫v_x n d³r = ε_KS(f;σ)

where v_x is the exchange potential. This is Janak's theorem: the eigenvalue is the slope of the energy, whereas removing an electron requires a finite difference. Let σ₀ be the neutral geometry. Then

E(1;σ₀) − E(0;σ₀) = ∫₀¹ ε_KS(f;σ₀) df ≡ ε_mean

The slope at f = 1 differs from the mean slope by the curvature term

δ = ε_KS(1;σ₀) − ε_mean

The size of δ can be understood by freezing the orbital. Let J = (n|n)/ε∞, and let X be the magnitude of the exchange energy at f = 1. The energy then contains ½Jf² − Xf^(4/3), and its slope contains Jf − (4/3)Xf^(1/3). Therefore

δ = (J − 4X/3) − (J/2 − X) = J/2 − X/3

If n is the neutral defect's own density, this is exact: the empty defect has no orbital left to relax.

One electron should not repel itself. Exchange removes much of that error from the energy, J/2 − X, but a smaller fraction of it from the slope, J − 4X/3. A total-energy difference can therefore be reasonable while the eigenvalue is poor.

**What relaxation adds**

After the electron leaves, ρ = g, but the ions are still adapted to σ₀ = g − n₀, where n₀ is the neutral defect's electron density. Relaxing them to σ₊ = g releases

λ₊ = E(0;σ₀) − E(0;σ₊)
= −κ(g|σ₀) + ½κ(σ₀|σ₀) + ½κ(g|g)
= ½κ(g−σ₀|g−σ₀)
= ½κ(n₀|n₀)

Here the argument 0 in E(0;σ) means occupation f = 0, the positive defect. Adding and subtracting its unrelaxed energy in the definition of the level gives

ε(+/0) = ε_mean + λ₊

Substituting ε_mean = ε_KS − δ, with ε_KS the occupied eigenvalue in the neutral geometry, gives

ε_KS = ε(+/0) + δ − λ₊

A positive δ pushes the occupied eigenvalue up. Relaxation makes the thermal level shallower than the vertical ionization energy, so the eigenvalue is displaced down relative to the level. The two effects can cancel without either being small.

**Numbers for the isolated defect**

The inputs are m = 0.30 electron masses, ε∞ = 4.5, ε₀ = 9.0, a well W = −(3.5 eV) exp[−r²/(0.40 nm)²], and a Gaussian core charge of standard deviation 0.15 nm. The calculation gives

ε_mean = −0.793 eV
δ = 0.210 eV
λ₊ = 0.147 eV

so that

ε(+/0) = −0.793 + 0.147 = −0.646 eV
ε_KS = −0.793 + 0.210 = −0.583 eV

The mean was obtained by integrating eigenvalues over occupation. The separately computed vertical total-energy difference is also −0.793 eV. Physically, 0.793 eV is the cost of lifting the electron to the band edge before the ions move, and 0.646 eV is the cost once they have relaxed.

The eigenvalue misses the level by only 0.063 eV because 0.210 and 0.147 eV largely cancel. To expose this, set ε₀ equal to ε∞, which switches off the ionic response, and keep the other inputs. The eigenvalue then lies 0.220 eV above the level. The small discrepancy in the polar host is therefore no evidence that the functional's eigenvalue is accurate.

The frozen-orbital formula accounts for these sizes. With κ = 0.111, the relaxation energy gives (n|n) = 2 × 0.147/0.111 = 2.65 eV, so J = 0.59 eV. To estimate X, take a Gaussian density of standard deviation s. Then (n|n) = e²/(√π s) and ∫n^(4/3) d³r = (3/4)^(3/2)/(√(2π) s), so X/(J/2) = 0.85 for any s. This gives X ≈ 0.25 eV and J/2 − X/3 ≈ 0.21 eV, close to the self-consistent δ.

The slope at half occupation should differ from the mean by

[J/2 − (4/3)2^(−1/3)X] − (J/2 − X) = −0.058X

or about −0.015 eV. The computed half-occupied eigenvalue is −0.806 eV, which is 0.013 eV below the mean. Half occupation is thus a useful estimate of the vertical energy here. It still needs λ₊ before it estimates the thermodynamic level.

**Would a better functional make the eigenvalue the level?**

Not by itself. For one electron we can remove its Hartree self-repulsion and the approximate exchange together. At fixed σ, the Hamiltonian then no longer depends on f, so neither does the orbital, and the energy is a straight line in f. Hence δ = 0, and the occupied eigenvalue equals the vertical energy. It still lies below the level by λ₊:

−0.839 + 0.150 = −0.689 eV

This is the one-electron reference within the model, not an experimental value. It puts the level 0.043 eV below the approximate functional's level, but the occupied eigenvalues differ by 0.256 eV. The functional error is therefore much smaller in the total-energy difference.

The empty eigenvalue of the relaxed positive defect is no substitute either. In the self-interaction-free case it is the cost of adding an electron while the ions stay at σ₊. Let λ₀ be the energy the neutral defect then releases on relaxing. The empty eigenvalue is

ε_empty = ε(+/0) + λ₀ = −0.689 + 0.145 = −0.544 eV

The true level of this reference lies between an occupied eigenvalue at −0.839 eV and an empty one at −0.544 eV. That separation is physical relaxation, not a defect of the functional.

There is a limit in which the distinction fades in absolute energy. If an isolated state spreads over a length a while keeping its shape, (n|n) and X both scale as 1/a. In the frozen-orbital estimate, δ and λ₊ then vanish together. In eV, and hence in the factor exp(Δ/kT), the distinction is largest for compact states. It does not fade relative to the depth of the level, because the binding energy of a Coulomb-bound state also scales as 1/a. Once that depth falls below the optical phonon energy, the picture of ions adapted to a static electron density no longer applies.

**What the supercell adds**

A charged cell is repeated periodically with a uniform neutralizing background. Let the cell have side L and volume V, and set the average electrostatic potential to zero. Near a unit point charge, subtract its own potential e²/r. What remains comes from the images and the background, and its Laplacian is 4πe²/V. Cubic symmetry allows a constant, a quadratic term, and higher harmonics:

e²[−α/L + 2πr²/(3V) + …]

The Laplacian of r² is 6, which fixes the quadratic coefficient. The constant defines the Madelung number α = 2.8373.

Now replace the point by spherical charges a and b that fit inside the cell. The higher harmonics average to zero. In |r−r′|² = r² + r′² − 2r·r′, the last term also averages to zero. With total charges q and second moments Q = ∫r²ρ d³r, the pair energy changes by

Δ(a|b) = e²[−αq_a q_b/L + 2π(q_aQ_b + q_bQ_a)/(3V)]

For the relaxed neutral defect q = 0, so Δ(ρ₀|ρ₀) = 0, where ρ₀ = g − n₀. The relaxed positive defect has energy (g|g)/(2ε₀), and a Gaussian core of width s has Q = 3s². Its energy falls in the cell to leading order, so the level rises:

Δε(+/0) = αe²/(2ε₀L) − 2πe²s²/(ε₀V)

At L = 1.5 nm,

Δε(+/0) = 0.151 − 0.007 ≈ 0.145 eV

with the last digit set by the unrounded terms.

The eigenvalues shift differently. The empty state in the positive cell feels −(g|n)/ε₀, without the factor ½ of a self-energy. Its leading shift is αe²/(ε₀L), twice that of the level. The moment terms reduce the full shift to 0.258 eV at 1.5 nm. The occupied state feels a neutral total charge, so only the alignment term remains:

Δε_KS = −2πe²Q_ρ/(3ε₀V)

The electron's root-mean-square radius is 0.581 nm, so Q_ρ = 3(0.15)² − (0.581)² = −0.270 nm². This electrostatic term predicts +0.027 eV at 1.5 nm. At the single Bloch vector used here (see below), the computed eigenvalue instead falls by 0.005 eV. In so small a cell the defect state has broadened into a band, and one Bloch vector does not give its average, so this comparison is not a clean test of the alignment term.

The vertical energy needs yet another correction. If the ions remain adapted to the neutral defect, they do not screen the new charge, and the leading shift is αe²/(2ε∞L). At 3.0 nm the computed vertical energy rises from −0.793 to −0.646 eV, which matches the predicted shift of 0.146 eV to within rounding. The relaxed level rises by only 0.075 eV. Using ε₀ for both would leave about half of the vertical error in place. It would also be easy to mistake this raw vertical value for the isolated thermodynamic level: both happen to be −0.646 eV.

The reverse case is instructive. A neutral defect held in the positive geometry still has σ = g. Its term ½κ(σ|σ) shifts by −καe²/(2L) to leading order. Even a neutral cell can need a long-range correction if its ions are frozen around a charge.

**Reading your cells**

The raw values, in eV, are:

L = 1.5 nm: level −0.527, occupied −0.588, empty −0.296
L = 2.0 nm: level −0.538, occupied −0.576, empty −0.337
L = 3.0 nm: level −0.571, occupied −0.580, empty −0.398
isolated: level −0.646, occupied −0.583, empty −0.544

At 3.0 nm, the finite cell raises the level by 0.075 eV, to 0.009 eV above an eigenvalue that is itself displaced by δ − λ₊. That is your agreement. Even the sign of the difference is wrong, because the isolated level lies below the eigenvalue. At 1.5 nm the level lies 0.061 eV above the eigenvalue. At the Bloch vector used here, given below, the occupied eigenvalue hardly changes with cell size, but convergence to −0.583 eV is not convergence to the level.

Subtracting the predicted shift at 3.0 nm recovers the isolated level to about 0.1 meV. At 1.5 nm the corrected level is still 0.026 eV too low. The residual is 0.003 eV at 2.0 nm, a rapid decay that suggests overlap of neighbouring defect states, though I have not isolated that cause.

The cell calculations use the Bloch vector (¼,¼,¼)2π/L, for which the nearest-neighbour factors cos(π/2) vanish. The factors cos π = −1 for neighbours at distance 2L remain, so this point only approximates the band average. At 1.5 nm the two differ by a few hundredths of an eV, as much as the residual quoted above, whose size and sign therefore depend on the sampling. At the zone centre, the empty eigenvalue in the 1.5 nm cell is 0.316 eV lower, at about −0.612 eV. This defect-band dispersion can hide the electrostatic shift, so a plausible zone-centre value in a small cell proves little.

**What it does to compensation**

Take N_D donors and N_A compensating acceptors. The neutral donor has two spin states, so

N₀/N₊ = 2 exp{[E_F − ε(+/0)]/kT}

If the free-electron density n_e is much smaller than N_A, neutrality gives N₊ ≈ N_A and N₀ ≈ N_D − N_A. With n_e = N_C exp(E_F/kT), where N_C is the effective density of band states,

n_e ≈ (N_C/2)[(N_D−N_A)/N_A] exp[ε(+/0)/kT]

An error Δ in the level multiplies n_e by exp(Δ/kT). Hold N_D = 10¹⁷ cm⁻³, N_A = 2 × 10¹⁶ cm⁻³ and T = 300 K fixed. The densities are:

isolated level: 1.2 × 10⁸ cm⁻³
occupied eigenvalue: 1.3 × 10⁹ cm⁻³
self-interaction-free occupied eigenvalue: 6.6 × 10⁴ cm⁻³
raw 1.5 nm level: 1.2 × 10¹⁰ cm⁻³
raw 1.5 nm empty eigenvalue: 8.6 × 10¹³ cm⁻³

Even the fortunate 0.063 eV discrepancy changes the density by a factor of about 12. The raw level of the small cell changes it by about 100.

**How close is this to real AlN?**

The mass, dielectric constants and 6.1 eV gap are rough AlN values; the 1.5 nm cell corresponds to roughly 320 atoms. The well and the dopant densities are round choices, and the defect is not an identified vacancy or impurity. The parabolic band is a weak assumption for so compact a state. Replacing only the kinetic energy by a simple nonparabolic form built from the same gap lowers the level by 0.334 eV, about half its depth. Both the size and the sign of such a shift depend on the construction, in particular on how the well acts on the valence band. If the valence edge stays flat, a two-band model gives a state in the gap a lighter mass, which raises the level instead. So −0.646 eV is not a prediction for AlN. With the form used here, the eigenvalue-level difference moves less, from 0.063 to 0.087 eV. Lowering ε₀ by 10%, as a rough measure of dielectric anisotropy, moves the level by −0.026 eV. A weak-coupling estimate lowers the band edge itself by 0.074 eV through lattice polarization. This would make the donor shallower, though by less than that amount, because the bound electron also gains some energy from lattice fluctuations. Softening three vibrational modes by 10%, an assumed amount, changes the free energy by 0.017 eV at 300 K. Bond rearrangement and coupling to other bands are absent and could matter in a real defect. In particular, donors in AlN can form negative-U (DX) centres through a large bond displacement. The (+/−) level then fixes the Fermi energy, and the two-state formula for n_e above does not apply.

**What to calculate instead**

For a thermodynamic level, relax both charge states, subtract their total energies, correct the charged cell with static screening, and align both calculations to the same bulk band edge. Then check the remaining dependence on cell size and Bloch vector. For a vertical transition, keep the initial geometry and use the screening appropriate to its frozen ions. An occupied eigenvalue can replace the vertical energy difference if you have shown that δ is small, but the thermodynamic level still requires λ₊. The numerical output below gives the individual contributions and cell residuals.

Table of computed values

```
Inputs (rough AlN host values, round defect values)
mass 0.3 m_e, eps_inf 4.5, eps0 9.0, gap 6.1 eV
well 3.5 eV, well width 0.4 nm, core width 0.15 nm
Isolated defect, energies from the conduction-band edge
rms radius of the bound electron: 0.581 nm
thermodynamic level (+/0): -0.646 eV
occupied eigenvalue, neutral geometry: -0.583 eV
empty eigenvalue, relaxed plus state: -0.544 eV
vertical total-energy difference: -0.793 eV
mean eigenvalue over occupation: -0.793 eV
half-occupied eigenvalue: -0.806 eV
curvature term: 0.210 eV
relaxation energy of plus state: 0.147 eV
occupied eigenvalue minus level: 0.063 eV
same difference with rigid lattice: 0.220 eV
Functional without self-interaction
level: -0.689 eV
occupied eigenvalue: -0.839 eV
relaxation energy, plus state: 0.150 eV
relaxation energy, neutral state: 0.145 eV
Periodic cells (raw value; predicted shift; residual), eV
Madelung constant: 2.83730 
atoms in the 1.5 nm AlN cell, about: 324 
L=1.5 nm level: -0.527; +0.145; -0.0255
L=1.5 nm vertical: -0.552; +0.262; -0.0213
L=1.5 nm occupied eig.: -0.588; +0.027; -0.0319
L=1.5 nm empty eig.: -0.296; +0.258; -0.0103
L=2.0 nm level: -0.538; +0.111; -0.0030
L=2.0 nm vertical: -0.585; +0.210; -0.0019
L=2.0 nm occupied eig.: -0.576; +0.011; -0.0041
L=2.0 nm empty eig.: -0.337; +0.208; -0.0006
L=3.0 nm level: -0.571; +0.075; -0.0001
L=3.0 nm vertical: -0.646; +0.146; -0.0000
L=3.0 nm occupied eig.: -0.580; +0.003; -0.0001
L=3.0 nm empty eig.: -0.398; +0.146; -0.0000
Electron density at 300 K, ND 1e+17, NA 2e+16 cm^-3
from thermodynamic level: 1.16e+08 cm^-3
from occupied eigenvalue: 1.34e+09 cm^-3
from self-interaction-free occupied eigenvalue: 6.61e+04 cm^-3
from raw 1.5 nm cell level: 1.16e+10 cm^-3
from raw 1.5 nm cell empty eigenvalue: 8.64e+13 cm^-3
Neglected effects
nonparabolic band: shift of level: -0.334 eV
nonparabolic band: eigenvalue minus level: 0.087 eV
eps0 lower by 10 %: shift of level: -0.026 eV
polaron shift of band edge (weak coupling): -0.074 eV
three modes softer by 10 %, free energy: -0.017 eV
1.5 nm cell: zone-centre minus special-point eigenvalue: -0.316 eV
```
